**Atom, bond and electron balance in the partial oxidation of GaSe**

The reaction is 6 GaSe + 3/2 O$_2$ → 2 Ga$_2$Se$_3$ + Ga$_2$O$_3$, with a fraction $x=1/3$ of the reacted gallium in the oxide. The program finds it from the null space of the composition matrix and asserts that it is unique up to scale; adding free selenium gives two independent reactions. It counts bonds from atomic positions in the three crystals and asserts that the resulting oxidation states make each cell neutral. The output shows three broken Ga–Ga bonds supplying the six electrons taken by oxygen, with none from selenium. If a fraction $g$ of the selenide oxidizes further and releases selenium, the program asserts that the Ga–Ga bonds supply the share $1/(1+2g)$, by comparison with numerically solved element balances. For six reacted layers, the mass gain from bond counting is asserted to agree with the mass difference between products and reactant, and is about 131 ng/cm$^2$. The structural parameters are rough typical values, and the electron balance is formal accounting, not a calculation of real charge transfer.

## Numerical check

```python
"""
Result under test: 6 GaSe + 3/2 O2 -> 2 Ga2Se3 + Ga2O3.
One third of the reacted Ga enters oxide, and the broken Ga-Ga bonds supply
all electrons taken by O (formal oxidation states, no free selenium).
If a fraction g of the Ga2Se3 reacts on to Ga2O3 + 3 Se, the share of the
electrons supplied by Ga-Ga bonds becomes 1/(1+2g).
Symbols: x = fraction of reacted Ga in oxide, g = fraction of selenide
oxidized onward. Lengths in nm. Structural parameters are rough typical values.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import atomic_mass

# ---------- Element balance from the null space ----------
# rows Ga, Se, O; columns GaSe, O2, Ga2Se3, Ga2O3
composition = sp.Matrix([[1, 0, 2, 2], [1, 0, 3, 0], [0, 2, 0, 3]])
null_vectors = composition.nullspace()
assert len(null_vectors) == 1
reaction = null_vectors[0] / null_vectors[0][3]
n_gase, n_o2 = -reaction[0], -reaction[1]
n_selenide, n_oxide = reaction[2], reaction[3]
assert min(n_gase, n_o2, n_selenide, n_oxide) > 0
x_oxide = 2 * n_oxide / n_gase
assert x_oxide == sp.Rational(1, 3)
with_free_se = composition.row_join(sp.Matrix([0, 1, 0]))
nullity_with_se = len(with_free_se.nullspace())
assert nullity_with_se == 2

# ---------- Crystal structures ----------
# GaSe: one four-plane layer per primitive cell, each layer shifted sideways
a_gase, layer_pitch = 0.375, 0.797
d_gaga, d_gase = 0.244, 0.247
v1 = a_gase * np.array([1.0, 0.0, 0.0])
v2 = a_gase * np.array([-0.5, np.sqrt(3) / 2, 0.0])
v3 = (v1 + 2 * v2) / 3 + np.array([0.0, 0.0, layer_pitch])
rise = np.sqrt(d_gase**2 - a_gase**2 / 3)
z_ga = np.array([0.0, 0.0, d_gaga / 2])
z_se = np.array([0.0, 0.0, d_gaga / 2 + rise])
ga_site, se_site = (v1 + 2 * v2) / 3, (2 * v1 + v2) / 3
gase = (np.array([v1, v2, v3]), ["Ga", "Ga", "Se", "Se"],
        np.array([ga_site + z_ga, ga_site - z_ga,
                  se_site + z_se, se_site - z_se]))

# Ga2Se3: zincblende lattice with one cation site in three empty
a_zb = 0.543
f1, f2, f3 = a_zb / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
quarter = a_zb / 4 * np.ones(3)
selenide = (np.array([3 * f1, f2, f3]), ["Ga", "Ga", "Se", "Se", "Se"],
            np.array([f1, 2 * f1, quarter, f1 + quarter, 2 * f1 + quarter]))

# beta-Ga2O3: monoclinic, base-centred cell with four formula units
a_ox, b_ox, c_ox, beta = 1.223, 0.304, 0.580, np.radians(103.7)
cell_ox = np.array([[a_ox, 0, 0], [0, b_ox, 0],
                    [c_ox * np.cos(beta), 0, c_ox * np.sin(beta)]])
sites = [("Ga", 0.0905, 0.7946), ("Ga", 0.3414, 0.6857),
         ("O", 0.1674, 0.1011), ("O", 0.4957, 0.2553), ("O", 0.8279, 0.4365)]
names_ox, frac_ox = [], []
for name, u, w in sites:
    for sign in (1, -1):
        for centre in (0.0, 0.5):
            names_ox.append(name)
            frac_ox.append([sign * u + centre, centre, sign * w])
frac_ox = np.array(frac_ox) % 1.0
oxide = (cell_ox, names_ox, frac_ox @ cell_ox)

# ---------- Bonds and oxidation states from atomic positions ----------
radius = {"Ga": 0.122, "Se": 0.120, "O": 0.066}
valence = {"Ga": 3, "Se": 6, "O": 6}


def analyse(structure):
    """Neighbour counts per atom, oxidation states, shortest Ga-Ga distance."""
    cell, names, positions = structure
    shifts = np.array(list(itertools.product(range(-3, 4), repeat=3))) @ cell
    neighbours, states, shortest = [], [], np.inf
    for i, first in enumerate(names):
        count = {"Ga": 0, "Se": 0, "O": 0}
        for j, second in enumerate(names):
            dist = np.linalg.norm(positions[j] + shifts - positions[i], axis=1)
            dist = dist[dist > 1e-6]
            limit = 1.15 * (radius[first] + radius[second])
            count[second] += int(np.sum(dist < limit))
            if first == second == "Ga":
                shortest = min(shortest, dist.min())
        # like-atom pairs are split; all other pairs belong to the anion
        kept = count["Ga"] if first == "Ga" else 8 - count[first]
        neighbours.append(count)
        states.append(valence[first] - kept)
    return neighbours, states, shortest


nb_gase, ox_gase, gg_gase = analyse(gase)
nb_sel, ox_sel, gg_sel = analyse(selenide)
nb_oxi, ox_oxi, gg_oxi = analyse(oxide)
for states in (ox_gase, ox_sel, ox_oxi):
    assert sum(states) == 0                      # each cell must be neutral
assert all(n["Ga"] == 1 and n["Se"] == 3 for n in nb_gase[:2])
assert all(n["Ga"] == 0 and n["Se"] == 4 for n in nb_sel[:2])
ga_in_oxide = [n for n, name in zip(nb_oxi, names_ox) if name == "Ga"]
assert all(n["Ga"] == 0 for n in ga_in_oxide)
assert sorted(n["O"] for n in ga_in_oxide) == [4] * 4 + [6] * 4

bonds_gaga_cell = sum(n["Ga"] for n in nb_gase[:2]) // 2
bonds_gase_cell = sum(n["Se"] for n in nb_gase[:2])
lone_pairs_cell = 2                              # one on each Se
electrons_cell = sum(valence[name] for name in gase[1])
assert electrons_cell == 2 * (bonds_gaga_cell + bonds_gase_cell
                              + lone_pairs_cell)


def state_of(element, structure, states):
    found = {s for s, name in zip(states, structure[1]) if name == element}
    assert len(found) == 1
    return found.pop()


ga_start = state_of("Ga", gase, ox_gase)
se_start = state_of("Se", gase, ox_gase)
ga_sel = state_of("Ga", selenide, ox_sel)
se_sel = state_of("Se", selenide, ox_sel)
ga_oxi = state_of("Ga", oxide, ox_oxi)
o_oxi = state_of("O", oxide, ox_oxi)

# ---------- Electron balance: stoichiometry joined with structures ----------
from_ga_selenide = 2 * n_selenide * (ga_sel - ga_start)
from_ga_oxide = 2 * n_oxide * (ga_oxi - ga_start)
from_se = 3 * n_selenide * (se_sel - se_start)
taken_by_o = -2 * n_o2 * o_oxi
bonds_broken = n_gase * sp.Rational(bonds_gaga_cell, 2)
assert from_se == 0
assert from_ga_selenide + from_ga_oxide == taken_by_o
assert 2 * bonds_broken == taken_by_o


# ---------- Onward oxidation with free selenium ----------
def onward(g):
    """Amounts per GaSe (O2, Ga2Se3, Ga2O3, Se) from element balances."""
    matrix = np.array([[0, 2, 2, 0], [0, 3, 0, 1], [-2, 0, 3, 0],
                       [0, 1, 0, 0]], float)
    return np.linalg.solve(matrix, [1, 1, 0, (1 - g) / 3])


for g in (0.0, 0.1, 0.37, 1.0):
    o2, sel, oxi, free_se = onward(g)
    ga_electrons = 2 * sel * (ga_sel - ga_start) + 2 * oxi * (ga_oxi - ga_start)
    se_electrons = free_se * (0 - se_start)
    o_electrons = -2 * o2 * o_oxi
    assert abs(ga_electrons + se_electrons - o_electrons) < 1e-12
    assert abs(ga_electrons / o_electrons - 1 / (1 + 2 * g)) < 1e-12
    assert abs(2 * oxi - (1 + 2 * g) / 3) < 1e-12
    assert abs(free_se - g) < 1e-12

# ---------- Worked example: ten layers, six reacted ----------
layers_total, layers_reacted = 10, 6
mass = {"Ga": 69.723, "Se": 78.971, "O": 15.999}
area_cell = np.linalg.norm(np.cross(v1, v2))
bond_density = bonds_gaga_cell / area_cell * 1e14          # cm^-2 per layer
o_uptake = bond_density * layers_reacted                   # O atoms per cm^2
to_ng = atomic_mass * 1e12                                 # u -> ng
gain = o_uptake * mass["O"] * to_ng

gase_reacted = 2 * layers_reacted / area_cell * 1e14       # GaSe per cm^2
m_gase = mass["Ga"] + mass["Se"]
m_sel = 2 * mass["Ga"] + 3 * mass["Se"]
m_oxi = 2 * mass["Ga"] + 3 * mass["O"]
gain_direct = gase_reacted * to_ng * (
    float(n_selenide / n_gase) * m_sel + float(n_oxide / n_gase) * m_oxi - m_gase)
assert abs(gain_direct / gain - 1) < 1e-9

vol_gase = abs(np.linalg.det(gase[0])) / 2
vol_sel = abs(np.linalg.det(selenide[0]))
vol_oxi = abs(np.linalg.det(oxide[0])) / 4
per_area = gase_reacted * 1e-14                            # GaSe per nm^2
t_gase = per_area * vol_gase
t_sel = per_area * float(n_selenide / n_gase) * vol_sel
t_oxi = per_area * float(n_oxide / n_gase) * vol_oxi
assert abs(t_gase - layers_reacted * layer_pitch) < 1e-9
volume_ratio = (t_sel + t_oxi) / t_gase

# ---------- Neglected effects ----------
g_side = 0.10
o2_s, sel_s, oxi_s, se_s = onward(g_side)
gain_kept = gase_reacted * 2 * o2_s * mass["O"] * to_ng
gain_lost = gain_kept - gase_reacted * se_s * mass["Se"] * to_ng
density_factor = 0.85
water_density = 1e15                                       # rough, cm^-2
water = water_density * (2 * 1.008 + mass["O"]) * to_ng

# ---------- Output ----------
print(f"Reaction: {n_gase} GaSe + {n_o2} O2 -> {n_selenide} Ga2Se3 + {n_oxide} Ga2O3")
print(f"Independent reactions without / with free Se: {len(null_vectors)} / {nullity_with_se}")
print(f"Fraction of reacted Ga in oxide: {x_oxide}")
print(f"Ga neighbours in GaSe: {nb_gase[0]['Ga']} Ga, {nb_gase[0]['Se']} Se")
print(f"Valence electrons per Ga2Se2 cell: {electrons_cell}")
print(f"Ga-Se bonds, Ga-Ga bonds, Se lone pairs per cell: "
      f"{bonds_gase_cell}, {bonds_gaga_cell}, {lone_pairs_cell}")
print(f"Shortest Ga-Ga distance, GaSe: {gg_gase:.3f} nm")
print(f"Shortest Ga-Ga distance, Ga2Se3: {gg_sel:.3f} nm")
print(f"Shortest Ga-Ga distance, Ga2O3: {gg_oxi:.3f} nm")
print(f"Oxidation state of Ga in GaSe, Ga2Se3, Ga2O3: {ga_start:+d}, {ga_sel:+d}, {ga_oxi:+d}")
print(f"Oxidation state of Se in GaSe, Ga2Se3: {se_start:+d}, {se_sel:+d}")
print(f"Oxidation state of O in Ga2O3: {o_oxi:+d}")
print(f"Electrons from Ga ending in selenide: {from_ga_selenide}")
print(f"Electrons from Ga ending in oxide: {from_ga_oxide}")
print(f"Electrons from Se: {from_se}")
print(f"Electrons taken by O: {taken_by_o}")
print(f"Ga-Ga bonds broken: {bonds_broken}")
print(f"Input GaSe lattice constant, layer pitch: {a_gase:.3f}, {layer_pitch:.3f} nm")
print(f"Input GaSe bond lengths Ga-Ga, Ga-Se: {d_gaga:.3f}, {d_gase:.3f} nm")
print(f"Input Ga2Se3 cubic lattice constant: {a_zb:.3f} nm")
print(f"Input Ga2O3 a, b, c: {a_ox:.3f}, {b_ox:.3f}, {c_ox:.3f} nm")
print(f"Input Ga2O3 cell angle: {np.degrees(beta):.1f} degrees")
print(f"Input atomic masses Ga, Se, O: {mass['Ga']}, {mass['Se']}, {mass['O']} u")
print(f"Layers in film / reacted: {layers_total} / {layers_reacted}")
print(f"Oxide share of all Ga in film: {float(x_oxide) * layers_reacted / layers_total:.3f}")
print(f"Area of GaSe layer cell: {area_cell:.4f} nm^2")
print(f"Ga-Ga bonds per layer: {bond_density:.3e} cm^-2")
print(f"Oxygen atoms taken up: {o_uptake:.3e} cm^-2")
print(f"Mass gain: {gain:.1f} ng/cm2")
print(f"Volume per GaSe, Ga2Se3, Ga2O3: {vol_gase:.4f}, {vol_sel:.4f}, {vol_oxi:.4f} nm^3")
print(f"Thickness of GaSe consumed: {t_gase:.2f} nm")
print(f"Equivalent thickness of Ga2Se3: {t_sel:.2f} nm")
print(f"Equivalent thickness of Ga2O3: {t_oxi:.2f} nm")
print(f"Product volume / consumed volume: {volume_ratio:.3f}")
print(f"Onward-oxidized fraction of selenide g: {g_side:.2f}")
print(f"Fraction of reacted Ga in oxide at this g: {2 * oxi_s:.3f}")
print(f"Free Se per reacted GaSe at this g: {se_s:.3f}")
print(f"Electron share of Ga-Ga bonds at this g: {1 / (2 * 2 * o2_s):.3f}")
print(f"Mass gain at this g, Se kept: {gain_kept:.1f} ng/cm2")
print(f"Mass gain at this g, Se lost: {gain_lost:.1f} ng/cm2")
print(f"Electron share of Ga-Ga bonds at g = 1: {1 / (4 * onward(1.0)[0]):.3f}")
print(f"Oxide density relative to crystal, rough: {density_factor:.2f}")
print(f"Oxide thickness at that density: {t_oxi / density_factor:.2f} nm")
print(f"Water monolayer, rough density: {water_density:.0e} cm^-2")
print(f"Mass of water monolayer: {water:.1f} ng/cm2")
print("every check passed")
```

It prints:

```
Reaction: 6 GaSe + 3/2 O2 -> 2 Ga2Se3 + 1 Ga2O3
Independent reactions without / with free Se: 1 / 2
Fraction of reacted Ga in oxide: 1/3
Ga neighbours in GaSe: 1 Ga, 3 Se
Valence electrons per Ga2Se2 cell: 18
Ga-Se bonds, Ga-Ga bonds, Se lone pairs per cell: 6, 1, 2
Shortest Ga-Ga distance, GaSe: 0.244 nm
Shortest Ga-Ga distance, Ga2Se3: 0.384 nm
Shortest Ga-Ga distance, Ga2O3: 0.304 nm
Oxidation state of Ga in GaSe, Ga2Se3, Ga2O3: +2, +3, +3
Oxidation state of Se in GaSe, Ga2Se3: -2, -2
Oxidation state of O in Ga2O3: -2
Electrons from Ga ending in selenide: 4
Electrons from Ga ending in oxide: 2
Electrons from Se: 0
Electrons taken by O: 6
Ga-Ga bonds broken: 3
Input GaSe lattice constant, layer pitch: 0.375, 0.797 nm
Input GaSe bond lengths Ga-Ga, Ga-Se: 0.244, 0.247 nm
Input Ga2Se3 cubic lattice constant: 0.543 nm
Input Ga2O3 a, b, c: 1.223, 0.304, 0.580 nm
Input Ga2O3 cell angle: 103.7 degrees
Input atomic masses Ga, Se, O: 69.723, 78.971, 15.999 u
Layers in film / reacted: 10 / 6
Oxide share of all Ga in film: 0.200
Area of GaSe layer cell: 0.1218 nm^2
Ga-Ga bonds per layer: 8.211e+14 cm^-2
Oxygen atoms taken up: 4.927e+15 cm^-2
Mass gain: 130.9 ng/cm2
Volume per GaSe, Ga2Se3, Ga2O3: 0.0485, 0.1201, 0.0524 nm^3
Thickness of GaSe consumed: 4.78 nm
Equivalent thickness of Ga2Se3: 3.94 nm
Equivalent thickness of Ga2O3: 0.86 nm
Product volume / consumed volume: 1.005
Onward-oxidized fraction of selenide g: 0.10
Fraction of reacted Ga in oxide at this g: 0.400
Free Se per reacted GaSe at this g: 0.100
Electron share of Ga-Ga bonds at this g: 0.833
Mass gain at this g, Se kept: 157.1 ng/cm2
Mass gain at this g, Se lost: 27.9 ng/cm2
Electron share of Ga-Ga bonds at g = 1: 0.333
Oxide density relative to crystal, rough: 0.85
Oxide thickness at that density: 1.01 nm
Water monolayer, rough density: 1e+15 cm^-2
Mass of water monolayer: 29.9 ng/cm2
every check passed
```
